# Phonon Poiseuille Flow and the Knudsen Minimum in a Callaway Channel

An isotropic crystal fills the gap $-W/2<y<W/2$ between two wide parallel plates. A small uniform temperature gradient $dT/dx<0$ drives heat along $x$. All three phonon branches have frequency $\omega=vq$. Normal collisions conserve phonon momentum and have free path $l_N$. Resistive collisions destroy it and have free path $l_R$. Both paths are independent of frequency until part (g). The walls are diffuse: phonons leaving a wall carry the equilibrium distribution at the local temperature.

Units are given with the numbers in part (g). We use

$$\delta=\frac{W}{l_N},\qquad \Phi=\frac{\kappa}{CvW},\qquad \frac1l=\frac1{l_N}+\frac1{l_R},$$

where $\kappa$ is the conductivity averaged over the width and $C$ the heat capacity per volume. Well below the Debye temperature,

$$C=\frac{2\pi^2}{5}k_B\left(\frac{k_BT}{\hbar v}\right)^3 .$$

## (a) Kinetic equation

**Normal collisions relax phonons towards a drifting Planck distribution. Write the linearized Callaway equation and express $\kappa$ through the drift.**

The drifting distribution is $n_0(\hbar\omega-\hbar\mathbf q\cdot\mathbf u)$, with $\mathbf u$ along $x$. To first order in $u$ it differs from $n_0$ by $-\hbar q_xu\,\partial n_0/\partial(\hbar\omega)$. Since $n_0$ depends on $\hbar\omega/T$ alone,

$$-\frac{\partial n_0}{\partial(\hbar\omega)}=\frac{T}{\hbar\omega}\frac{\partial n_0}{\partial T}.$$

With $q_x=\omega s_x/v$, where $\mathbf s$ is the unit direction of travel, the deviation becomes $(Tu/v)\,s_x\,\partial n_0/\partial T$.

Write the actual deviation as $g=|dT/dx|\,(\partial n_0/\partial T)\,\varphi$ and define $U=Tu/(v|dT/dx|)$. Both $\varphi$ and $U$ are lengths. The steady Boltzmann equation is

$$vs_x\frac{\partial n_0}{\partial T}\frac{dT}{dx}+vs_y\frac{\partial g}{\partial y}=-\frac{v(g-g_N)}{l_N}-\frac{vg}{l_R}.$$

Dividing by $v|dT/dx|\,\partial n_0/\partial T$ and collecting terms gives

$$s_y\frac{\partial\varphi}{\partial y}+\frac{\varphi}{l}=s_x\left(1+\frac{U}{l_N}\right)\equiv s_xS(y).$$

Let $\langle\cdot\rangle$ be the average over directions. Momentum conservation in normal collisions requires $\langle s_x(\varphi-s_xU)\rangle=0$. Because $\langle s_x^2\rangle=1/3$, this means $U=3\langle s_x\varphi\rangle$. Energy conservation, $\langle\varphi\rangle=0$, holds because $\varphi$ is odd in $s_x$.

The heat flux is $Cv|dT/dx|\langle s_x\varphi\rangle$, so

$$\kappa=\frac{Cv}{3}\overline U,\qquad \Phi=\frac{\overline U}{3W},$$

where the bar averages over the width.

## (b) An equation for the drift alone

**Eliminate the directions of travel.**

Set $\varphi=s_x\psi$ and $\mu=s_y$. For $\mu>0$, integration along the ray from the lower wall, where $\psi=0$, gives

$$\psi(y,\mu)=\int_{-W/2}^{y}\frac{dy'}{\mu}\,S(y')e^{-(y-y')/(l\mu)}.$$

Rays with $\mu<0$ give the mirror-image expression. At fixed $\mu$ the azimuthal average of $s_x^2$ is $(1-\mu^2)/2$, hence

$$U=3\cdot\frac12\int_{-1}^{1}\frac{1-\mu^2}{2}\psi\,d\mu.$$

Inserting $\psi$,

$$U(y)=\int_{-W/2}^{W/2}K\!\left(\frac{|y-y'|}{l}\right)\left[1+\frac{U(y')}{l_N}\right]dy',$$

$$K(z)=\frac34\int_0^1\frac{1-\mu^2}{\mu}e^{-z/\mu}d\mu=\frac34\left[E_1(z)-E_3(z)\right],$$

with $E_n(z)=\int_0^1\mu^{n-2}e^{-z/\mu}d\mu$. Two moments will be needed:

$$\int_{-\infty}^{\infty}K(|z|)\,dz=\frac32\int_0^1(1-\mu^2)d\mu=1,$$

$$\frac12\int_{-\infty}^{\infty}z^2K(|z|)\,dz=\frac32\int_0^1\mu^2(1-\mu^2)d\mu=\frac15.$$

As a test, the kinetic equation was also solved directly by following rays over both angles. For $l_N=0.5W$ and $l_R=3W$ the integral equation gives $\Phi=0.45997$ and the ray solution 0.45994.

## (c) Frequent normal collisions

**Take $l_R=\infty$ and $l_N\ll W$. Find $\kappa$, including the first effect of the wall layers.**

More than a few $l_N$ from the walls, $S$ varies slowly over the range of $K$. Expanding it to second order about $y$ and using the two moments,

$$U=l_N\left(S+\frac{l_N^2}{5}S''\right)=l_N+U+\frac{l_N^2}{5}U''.$$

The terms $U$ cancel, because normal collisions do not destroy drift. What remains is

$$\frac{l_N}{5}U''=-1 .$$

This is the equation of viscous flow under a uniform force, with kinematic viscosity $vl_N/5$. Its symmetric solution is a parabola.

In the layer next to a wall $l_N$ is the only length, so the bulk solution extrapolates to a wall value $-\zeta l_NU'$ plus a constant of order $l_N$, with $\zeta$ a pure number. At $y=W/2$ the slope is $U'=-5W/(2l_N)$. Therefore

$$U=\frac{5}{2l_N}\left(\frac{W^2}{4}-y^2\right)+\frac{5\zeta W}{2}+O(l_N).$$

The width average of $W^2/4-y^2$ is $W^2/6$. The departure from the parabola inside the layers has size of order $W$ and occupies a fraction $l_N/W$ of the channel, so it too contributes at order $l_N$. Dividing $\overline U$ by $3W$,

$$\Phi=\frac{5\delta}{36}+\frac{5\zeta}{6}+\frac c\delta+\dots,\qquad \boxed{\kappa\to\frac{5}{36}\frac{CvW^2}{l_N}}$$

At fixed temperature $\kappa$ grows as $W^2$. It grows as $l_N$ shrinks, because more frequent normal collisions slow the diffusion of momentum to the walls.

Fitting solutions at $\delta=15$ and 30 gives $\zeta=0.582$ and $c\approx0.2$; $c$ is less certain because the fit absorbs the next term, of order $1/\delta^2$. As a test at a width not used in the fit, the law and the solution both give $\Phi(60)=8.82$. Slip matters well into the viscous regime: at $\delta=10$ the leading term is 1.39, while the solved $\Phi$ is 1.895.

## (d) Rare collisions and the minimum

**Still with $l_R=\infty$, find $\Phi$ for $\delta\ll1$. Must $\Phi$ have a minimum, and where is it?**

For $l_N\gg W$ the term $U/l_N$ is small compared with 1. With $y=Wa$ and $y'=Wb$,

$$\Phi\simeq\frac13\int_0^1\!\!\int_0^1K(\delta|a-b|)\,da\,db.$$

For small $z$, $E_1\simeq-\ln z-\gamma$ and $E_3\simeq\frac12$, where $\gamma$ is Euler's constant. The distance $r=|a-b|$ has probability density $2(1-r)$, so the mean of $-\ln r$ is

$$-2\int_0^1(1-r)\ln r\,dr=2\left(1-\frac14\right)=\frac32 .$$

Hence

$$\Phi\simeq\frac14\left[\ln\frac1\delta+\frac32-\gamma-\frac12\right]=\frac14\left[\ln\frac1\delta+1-\gamma\right].$$

At $\delta=0.001$ this gives 1.833, against the solved 1.843. The difference of 0.6% is the size expected from the neglected $U/l_N\simeq3\Phi\delta=0.0055$.

The logarithm comes from phonons that travel nearly parallel to the plates. Their flights have length $W/\mu$, and a normal collision ends those with $\mu\lesssim\delta$.

So $\Phi$ grows without bound at both ends, and a minimum must lie between. Solving the integral equation gives

$$\boxed{\delta_{\min}=0.630,\qquad l_N=1.59\,W,\qquad \Phi_{\min}=0.733}$$

The ray solution gives 0.776, 0.733 and 0.797 at 0.4, 1 and 2.5 times this $\delta$, which confirms a shallow minimum.

The minimum is in $\kappa/(CvW)$. At fixed temperature it appears in $\kappa/W$ as $W$ is varied. At fixed width it appears in $\kappa/T^3$ as $T$ is varied. At either of these minima $\kappa$ itself is still rising, as $W$ or as $T^3$.

## (e) Resistive collisions

**How does a finite $l_R$ limit the Poiseuille law and the minimum?**

The expansion of part (c), now with range $l$, reads

$$U=l+\frac{l}{l_N}U+\frac{l^3}{5l_N}U''.$$

Since $1-l/l_N=l/l_R$, multiplication by $l_R/l$ gives

$$U=l_R+\Lambda^2U'',\qquad \Lambda^2=\frac{l^2l_R}{5l_N}.$$

The expansion requires $\Lambda\gg l$, that is $l_R\gg5l_N$. The symmetric solution is $U=l_R[1-A\cosh(y/\Lambda)]$. Let $X=W/(2\Lambda)$. The slip condition $U=-\zeta lU'$ at $y=W/2$ becomes

$$1-A\cosh X=\frac{\zeta l}{\Lambda}A\sinh X.$$

Solving for $A$ and using $\overline{\cosh(y/\Lambda)}=\sinh X/X$,

$$\Phi=\frac{l_R}{3W}\left[1-\frac{\tanh X}{X\left(1+(\zeta l/\Lambda)\tanh X\right)}\right].$$

For $l_N=0.02W$ and $l_R=5W$ this gives 1.2335, and the integral equation gives 1.2328. In a very wide channel $X\to\infty$ and $\kappa\to Cvl_R/3$: in this model normal collisions alone do not limit the bulk conductivity.

To see where the Poiseuille law ends, drop slip and take $l_N\ll l_R$, so that $\Lambda^2\simeq l_Nl_R/5$. From $\tanh X/X=1-X^2/3+2X^4/15-\dots$,

$$\Phi\simeq\frac{l_R}{3W}\,\frac{X^2}{3}\left(1-\frac{2X^2}{5}\right)=\frac{5\delta}{36}\left(1-\frac{W^2}{2l_Nl_R}\right).$$

The law thus needs both $l_N\ll W$ and $W^2\ll2l_Nl_R$.

The minimum also needs a clean crystal. In a scan of width at fixed temperature, with $l_R/l_N$ held fixed and $0.3\le\delta\le20$, a rising part of $\Phi$ appears when $l_R/l_N$ exceeds about 19. Below that ratio $\Phi$ falls throughout the range.

## (f) Temperature dependence

**Find how $l_N$ varies with temperature, and from it the power of $T$ in the Poiseuille regime.**

For this estimate alone, let transverse phonons be slower than longitudinal ones; with a single speed, energy and momentum conservation would let only parallel phonons merge. Consider a transverse phonon $q$ that merges with a longitudinal phonon $q'$ into a longitudinal phonon $q''$. At long wavelength the squared anharmonic coupling is proportional to $qq'q''$, so the rate is

$$\frac1{\tau_N}\propto\int d^3q'\,qq'q''\,(n'-n'')\,\delta(\omega+\omega'-\omega'').$$

For thermal phonons every wavevector scales as $T$. The volume element gives $T^3$, the coupling $T^3$ and the delta function $T^{-1}$. The rate therefore scales as $T^5$, and $l_N\propto T^{-5}$.

For a slow phonon, $\omega\to0$, use $q''=|\mathbf q+\mathbf q'|$ as the angular variable: $d\cos\theta=q''dq''/(qq')$. The delta function removes $q''$, and what remains is

$$\frac1{\tau_N}\propto\int dq'\,q'^2q''^2(n'-n'')\propto\omega\int dq'\,q'^4\left(-\frac{\partial n_0}{\partial\omega'}\right)\propto\omega T^4 .$$

Evaluating the rate integral numerically between 2 and 4 K, with a transverse speed 0.6 of the longitudinal one and a Debye cut-off at 120 K, gives powers 5.000 and 4.000 for the two cases.

At fixed $W$, $\kappa\propto T^3\Phi(\delta)$ with $\delta\propto T^5$. Without resistance,

$$\frac{d\ln\kappa}{d\ln T}=3+5\,\frac{d\ln\Phi}{d\ln\delta}.$$

The exponent is 3 at the Knudsen minimum, smaller on its cold side and larger on its warm side. Deep in the Poiseuille regime $\Phi\propto\delta$, and

$$\boxed{\kappa\propto T^{8}}$$

More generally, $l_N\propto T^{-n}$ gives $T^{3+n}$. The rise is faster than $T^3$ because $l_N$ falls on warming.

## (g) A channel in the regime of bismuth

**Take $v=1300$ m/s, $W=1$ mm, $l_N=1$ mm at 2 K with $l_N\propto T^{-5}$, and umklapp scattering $l_R=20\ \text{nm}\times e^{40\,\mathrm K/T}$. Locate the minimum and the steepest rise, and judge what the model omits.**

The speed is a rough average for bismuth; the two free paths are illustrative choices, not measured values. Natural bismuth is a single isotope, so isotope scattering is absent. Since $l_N=W$ at 2 K, $\delta=(T/2\,\mathrm K)^5$, and the minimum of $\kappa/T^3$ lies at

$$T_{\min}=2\,\mathrm K\times0.630^{1/5}=1.82\ \mathrm K.$$

Umklapp scattering does not shift it at this precision, because $l_R$ there is about 67 m. With $C=337.8$ J/(m³ K),

$$\kappa=337.8\times1300\times10^{-3}\times0.733=322\ \mathrm{W/(m\,K)}.$$

| $T$ (K) | $l_N$ (mm) | $l_R$ (mm) | $\kappa$ (W/(m K)) | exponent |
|---|---|---|---|---|
| 1.50 | 4.21 | $7.6\times10^6$ | 191 | 2.42 |
| 2.50 | 0.328 | 178 | 1080 | 4.66 |
| 3.00 | 0.132 | 12.3 | 2170 | 1.37 |
| 3.50 | 0.061 | 1.84 | 1450 | −5.68 |

The steepest exponent is 4.69, at 2.56 K, and the peak is 2200 W/(m K) at 3.08 K. The power 8 is never reached. At 2.5 K, $\delta$ is only 3.05, and the leading Poiseuille term $5\delta/36=0.42$ is less than half of the solved $\Phi=0.95$. By 3 K the correction $W^2/(2l_Nl_R)$ has grown to $1/(2\times0.132\times12.3)=0.31$, and umklapp scattering ends the rise. With umklapp scattering removed, the exponent would be 7.49 at 4 K.

**Frequency-dependent $l_N$.** Let $J_\omega=3\langle s_x\varphi_\omega\rangle$. Part (c) then gives $J_\omega=l_\omega+U+l_\omega^2U''/5$ away from the walls. Momentum conservation now requires the heat-capacity-weighted average of $(J_\omega-U)/l_\omega$ to vanish:

$$1+\frac{\bar l_N}{5}U''=0 .$$

The Poiseuille law survives with the weighted mean path $\bar l_N$, provided that slow phonons with $l_\omega\gtrsim W$, for which the expansion fails, contribute little to $\bar l_N$. For $l_\omega\propto1/\omega$, the solved slope $d\Phi/d(W/\bar l_N)$ between $W/\bar l_N=20$ and 40 is 0.1392, against $5/36=0.1389$. The minimum moves to $W/\bar l_N=0.50$, which is 1.74 K if $\bar l_N=1$ mm at 2 K.

**Comparison with the real case.** A rise faster than $T^3$ has been observed in clean bismuth, but the exponent 4.7 and the peak height belong to this model. The temperature of the minimum follows from the chosen $l_N$ and is not a prediction. The power of $T$ matters as well: second-sound damping in bismuth has been described by a normal rate close to $4.5\times10^4\,T^4$ s⁻¹ ($T$ in K), not $T^5$. With that rate and the same $l_R$, the model puts the minimum at 2.07 K. Other omissions have these sizes:

- A sample 20 mm long cuts off the longest flights. Adding $1/(20\ \text{mm})$ to $1/l_R$, a crude stand-in, moves the minimum to 1.80 K and lowers $\Phi$ there from 0.73 to 0.66.
- Side walls 5 mm apart multiply the Poiseuille flow, without slip, by 0.87. They matter more near the minimum, because they cut off the grazing flights: $\Phi$ stays finite (about 0.71) as $\delta\to0$, and the minimum moves to $\delta\approx0.35$–$0.4$, between 1.6 and 1.7 K, with $\Phi\approx0.62$.
- For a rough resistivity of 1 µΩ cm, the Wiedemann–Franz law gives the electrons about 4.5 W/(m K) at the minimum, 1.4% of the phonon part.
- A carrier that stays within a spherical pocket of Fermi wavevector $k_F$ can absorb or emit only phonons with $q<2k_F$. For roughly $10^{17}$ carriers per cm³ in the pocket, these phonons hold about 4% of the heat capacity at the minimum. Three times as many carriers would raise the share to about 12%. The hole pocket of bismuth holds about that many, and the real pockets are elongated, so a share of 10% or somewhat more is likely. The share alone does not fix the effect, because normal collisions pass drift momentum on to these phonons. The resulting change in $\Phi$ is not computed here.
- At the minimum, the phonon energy spectrum peaks at a frequency whose wavelength is $\lambda=12$ nm. An rms roughness $\eta=2$ nm reflects a fraction $e^{-A\cos^2\theta}$ of these phonons specularly at angle $\theta$ from the normal, with $A=(4\pi\eta/\lambda)^2=4.3$. This is 1% at normal incidence, but $(1-e^{-A})/A=23\%$ when averaged over all phonons of this wavelength striking the wall. Nearly diffuse walls therefore need a roughness well above 2 nm. The effect of partly specular walls on $\Phi$ and on the minimum is not computed here.

The elastic anisotropy of bismuth and the different speeds of its branches are not sized here.

## Computed values

```
Drifted Planck flux / linear formula: 1.00030
Phi, l_N=0.5W l_R=3W: kernel 0.45997 sweep 0.45994
Poiseuille slope dPhi/ddelta: 0.13874 (5/36 = 0.13889)
Slip coefficient zeta: 0.5823; 1/delta coefficient: 0.2159
Phi(60): solved 8.8214, slip law 8.8222
Phi(0.001): solved 1.8429, log law 1.8326
  delta =  0.01   Phi = 1.3081
  delta =  0.10   Phi = 0.8824
  delta =  0.30   Phi = 0.7620
  delta =  1.00   Phi = 0.7476
  delta =  3.00   Phi = 0.9612
  delta = 10.00   Phi = 1.8953
  delta = 30.00   Phi = 4.6571
Knudsen minimum: delta = 0.6303, Phi = 0.7332
  l_N/W at minimum: 1.5866
  sweep at 0.4, 1, 2.5 times delta_min: 0.7758 0.7332 0.7972
Phi, l_N=0.02W l_R=5W: solved 1.2328, formula 1.2335
Critical l_R/l_N for a minimum in width: 19.1
Normal rate powers: thermal T^5.000, slow T^4.000 q^1.000
l_N ~ 1/frequency: Poiseuille slope 0.13919
  minimum at W/mean l_N = 0.499, Phi = 0.7483
Example: v = 1300 m/s, W = 1.0 mm, l_N(2 K) = 1.0 mm
  l_R = 20 nm * exp(40 K / T)
  T(K)  C(J/m3K)  l_N(mm)  l_R(mm)   Phi   kappa(W/mK) exponent
  1.500    187.9   4.2140  7.625e+06  0.7811    190.8   2.424
  1.824    337.8   1.5852  6.688e+04  0.7332    322.0   3.000
  2.200    592.8   0.6209       1575  0.7996    616.2   3.994
  2.500    869.9   0.3277      177.7  0.9520   1076.5   4.662
  2.800   1222.1   0.1859      32.01  1.1281   1792.3   3.870
  3.000   1503.1   0.1317      12.35  1.1117   2172.4   1.367
  3.500   2386.9   0.0609      1.838  0.4671   1449.5  -5.676
  4.000   3563.0   0.0312     0.4405  0.1357    628.7  -6.323
Minimum of kappa/T^3: T = 1.824 K (no umklapp: 1.824 K)
Steepest exponent: 4.692 at 2.559 K
Peak: kappa = 2211 W/(m K) at 3.078 K
Exponent without umklapp: 4.960 at 2.5 K, 7.486 at 4 K
Neglected: l_N ~ 1/frequency moves minimum to 1.740 K
  end cut-off 20 mm: minimum 1.797 K, Phi 0.6596
  side walls, breadth 5 W: Poiseuille flow times 0.873
  electrons (rho = 1 microohm cm): 4.46 W/(m K)
  heat-capacity share open to carriers (1e+17 cm^-3 per pocket): 0.0435
  dominant wavelength 12.12 nm; rms roughness for 1% specular: 2.07 nm
```
